# Heavy- and Light-Hole Overlap Factors in the Spherical Luttinger Model: test program

```python
"""Overlap factors for hole scattering in the spherical Luttinger model.

Result under test: for a spin-independent smooth scatterer and angle theta,
    G_hh = G_ll = (1 + 3 cos^2 theta)/4,   G_hl = G_lh = 3 sin^2 theta / 4,
where G is the squared spinor overlap summed over the final doublet and
averaged over the initial doublet (h = heavy, l = light).
Hole energies are positive; J = spin-3/2 matrices; gamma1, gamma2, gamma3 =
Luttinger parameters; the spherical model sets gamma2 = gamma3 = gamma.
Example: heavy hole in p-type germanium, rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(raising + raising.T) / 2 + 0j,
            (raising - raising.T) / 2j,
            np.diag(m) + 0j]


def band_matrix(k, ops, g1, g2, g3, weight, offset):
    """Hole energy in units of hbar^2/(2 m0), for J = 3/2 or L = 1 operators."""
    one = np.eye(len(ops[0]))
    h = g1 * np.dot(k, k) * one + 0j
    for i in range(3):
        h -= weight * g2 * k[i]**2 * (ops[i] @ ops[i] - offset * one)
        for j in range(i):
            h -= weight * g3 * k[i] * k[j] * (ops[i] @ ops[j] + ops[j] @ ops[i])
    return h


J = spin_matrices(1.5)
HEAVY, LIGHT = slice(0, 2), slice(2, 4)   # ascending hole energy


def four_band(k, g1, g2, g3):
    return band_matrix(k, J, g1, g2, g3, 2.0, 1.25)


def factor(h_initial, h_final, initial, final):
    a = np.linalg.eigh(h_initial)[1][:, initial]
    b = np.linalg.eigh(h_final)[1][:, final]
    return np.sum(abs(b.conj().T @ a)**2) / 2


def g_hh(theta):
    return (1 + 3 * np.cos(theta)**2) / 4


def g_hl(theta):
    return 3 * np.sin(theta)**2 / 4


# ---------- inputs: rough typical germanium values ----------
gamma1, gamma2, gamma3 = 13.4, 4.2, 5.7
split_off = 0.29            # eV
eps_r = 16.0
lattice_nm = 0.566
mobility_pure = 1900.0      # cm2/Vs, rough, phonon limited at 300 K
temperature = 300.0         # K
energy = 0.040              # eV
density_cm3 = 1e17          # ionized acceptors = holes
gamma = (2 * gamma2 + 3 * gamma3) / 5

# ---------- band energies and overlaps from diagonalization ----------
axis = np.array([1.0, 2.0, 2.0]) / 3
side = np.array([2.0, 1.0, -2.0]) / 3


def turned(theta):
    return np.cos(theta) * axis + np.sin(theta) * side


levels = np.linalg.eigvalsh(four_band(axis, gamma1, gamma, gamma))
assert np.allclose(levels, [gamma1 - 2 * gamma] * 2 + [gamma1 + 2 * gamma] * 2)
n_dot_J = sum(axis[i] * J[i] for i in range(3))
compact = (gamma1 + 2.5 * gamma) * np.eye(4) - 2 * gamma * n_dot_J @ n_dot_J
assert np.allclose(compact, four_band(axis, gamma1, gamma, gamma))
mass_h, mass_l = 1 / levels[0], 1 / levels[2]

rng = np.random.default_rng(7)
largest_error = 0.0
for _ in range(200):
    k1, k2 = rng.normal(size=3), 2.5 * rng.normal(size=3)
    cosine = k1 @ k2 / np.linalg.norm(k1) / np.linalg.norm(k2)
    angle = np.arccos(np.clip(cosine, -1, 1))
    h1, h2 = (four_band(k, gamma1, gamma, gamma) for k in (k1, k2))
    for start, end, law in ((HEAVY, HEAVY, g_hh), (LIGHT, LIGHT, g_hh),
                            (HEAVY, LIGHT, g_hl), (LIGHT, HEAVY, g_hl)):
        largest_error = max(largest_error,
                            abs(factor(h1, h2, start, end) - law(angle)))
    # every single initial spinor gives the same sum over final states
    v1 = np.linalg.eigh(h1)[1][:, HEAVY]
    v2 = np.linalg.eigh(h2)[1][:, HEAVY]
    mix = rng.normal(size=2) + 1j * rng.normal(size=2)
    spinor = v1 @ (mix / np.linalg.norm(mix))
    assert abs(np.sum(abs(v2.conj().T @ spinor)**2) - g_hh(angle)) < 1e-10
assert largest_error < 1e-10

# ---------- traces and helicity-resolved probabilities ----------
Qz = J[2] @ J[2] - 1.25 * np.eye(4)
trace_zz = np.trace(Qz @ J[2] @ J[2]).real
trace_xx = np.trace(Qz @ J[0] @ J[0]).real
trace_zx = np.trace(Qz @ (J[2] @ J[0] + J[0] @ J[2])).real
assert np.allclose([trace_zz, trace_xx, trace_zx], [4, -2, 0])
for angle in (0.4, 1.3, 2.6, np.pi):
    tilted = np.cos(angle) * J[2] + np.sin(angle) * J[0]
    prob = abs(np.linalg.eigh(tilted)[1][0, :])**2   # helicity -3/2 ... 3/2
    c2, s2 = np.cos(angle / 2)**2, np.sin(angle / 2)**2
    assert np.allclose(prob, [s2**3, 3 * c2 * s2**2, 3 * c2**2 * s2, c2**3])

# ---------- screened Coulomb scattering of the example hole ----------
hbar, e, m0 = const.hbar, const.e, const.m_e
eps = eps_r * const.epsilon_0
density = density_cm3 * 1e6
kT = const.k * temperature
debye = np.sqrt(eps * kT / (e**2 * density))
k_h = np.sqrt(2 * mass_h * m0 * energy * e) / hbar
k_l = np.sqrt(2 * mass_l * m0 * energy * e) / hbar
x, w = np.polynomial.legendre.leggauss(400)
thetas = np.arccos(x)
h_start = four_band(axis, gamma1, gamma, gamma)
h_ends = [four_band(turned(t), gamma1, gamma, gamma) for t in thetas]
num_hh = np.array([factor(h_start, h, HEAVY, HEAVY) for h in h_ends])
num_hl = np.array([factor(h_start, h, HEAVY, LIGHT) for h in h_ends])
average_hh = np.sum(w * num_hh) / 2
average_hh_loss = np.sum(w * num_hh * (1 - x)) / 2
assert abs(average_hh - 0.5) < 1e-10 and abs(average_hh_loss - 0.5) < 1e-10


def rate(k_f, mass_f, overlap, momentum_loss):
    """Born rate in 1/ps; density of final states is per spin."""
    q2 = k_h**2 + k_f**2 - 2 * k_h * k_f * x
    potential = e**2 / (eps * (q2 + debye**-2))
    states = mass_f * m0 * k_f / (2 * np.pi**2 * hbar**2)
    weight = 1 - k_f / k_h * x if momentum_loss else 1.0
    total = np.sum(w / 2 * potential**2 * overlap * weight)
    return 2 * np.pi / hbar * density * states * total * 1e-12


out_hh = rate(k_h, mass_h, g_hh(thetas), False)
out_hl = rate(k_l, mass_l, g_hl(thetas), False)
out_plain = rate(k_h, mass_h, 1.0, False)
loss_hh = rate(k_h, mass_h, g_hh(thetas), True)
loss_hl = rate(k_l, mass_l, g_hl(thetas), True)
loss_plain = rate(k_h, mass_h, 1.0, True)
assert np.isclose(loss_hh, rate(k_h, mass_h, num_hh, True), rtol=1e-9)
assert np.isclose(loss_hl, rate(k_l, mass_l, num_hl, True), rtol=1e-9)

b = 4 * k_h**2 * debye**2
bracket = np.log(1 + b) - b / (1 + b)
prefactor = (density * e**4 * mass_h * m0
             / (8 * np.pi * eps**2 * hbar**3 * k_h**3)) * 1e-12
assert np.isclose(prefactor * bracket, loss_plain, rtol=1e-8)
bracket_overlap = loss_hh / prefactor
lowering = bracket - bracket_overlap


def lowering_integral(a):
    value = quad(lambda u: 0.75 * (2 - u) * (u / (u + a))**2, 0, 2,
                 points=[min(10 * a, 1.0)], limit=200)[0]
    return value


assert np.isclose(lowering, lowering_integral(2 / b), rtol=1e-6)
lowering_weak = lowering_integral(1e-6)
assert abs(lowering_weak - 1.5) < 1e-3

# ---------- neglected: cubic warping ----------
deviations = []
for _ in range(1500):
    n1, n2 = rng.normal(size=(2, 3))
    n1, n2 = n1 / np.linalg.norm(n1), n2 / np.linalg.norm(n2)
    cubic = factor(four_band(n1, gamma1, gamma2, gamma3),
                   four_band(n2, gamma1, gamma2, gamma3), HEAVY, HEAVY)
    deviations.append(cubic - (1 + 3 * (n1 @ n2)**2) / 4)
deviations = np.array(deviations)
warp_rms = np.sqrt(np.mean(deviations**2))
warp_max = np.max(abs(deviations))
assert warp_max > 1e-3          # the law does need the spherical model
diagonal = np.ones(3) / np.sqrt(3)
mass_100 = 1 / np.linalg.eigvalsh(
    four_band(np.array([0, 0, 1.0]), gamma1, gamma2, gamma3))[0]
mass_111 = 1 / np.linalg.eigvalsh(
    four_band(diagonal, gamma1, gamma2, gamma3))[0]

# ---------- neglected: split-off band, spherical six-band model ----------
L = [np.kron(m, np.eye(2)) for m in spin_matrices(1)]
S = [np.kron(np.eye(3), m) for m in spin_matrices(0.5)]
L_dot_S = sum(L[i] @ S[i] for i in range(3))
unit = hbar**2 / (2 * m0) / e * 1e18       # eV nm^2


def six_band(k_nm):
    kinetic = unit * band_matrix(k_nm, L, gamma1, gamma, gamma, 6.0, 2 / 3)
    return kinetic + split_off * (2 / 3) * (0.5 * np.eye(6) - L_dot_S)


def six_band_factors(hole_energy, theta):
    kh = np.sqrt(hole_energy * mass_h / unit)
    kl0 = np.sqrt(hole_energy * mass_l / unit)
    kl = brentq(lambda k: np.linalg.eigvalsh(six_band(k * axis))[2]
                - hole_energy, 0.1 * kl0, 2 * kl0)
    start = six_band(kh * axis)
    hh = factor(start, six_band(kh * turned(theta)), HEAVY, HEAVY)
    hl = factor(start, six_band(kl * turned(theta)), HEAVY, LIGHT)
    return hh, hl, kl


six_hh, six_hl, six_kl = six_band_factors(energy, np.pi / 2)
other_hh, other_hl, _ = six_band_factors(energy, 0.7)
assert abs(six_hh - g_hh(np.pi / 2)) < 1e-9 and abs(other_hh - g_hh(0.7)) < 1e-9
light_weight = six_hl / g_hl(np.pi / 2)
assert abs(other_hl / g_hl(0.7) - light_weight) < 1e-8
assert abs(six_band_factors(1e-5, np.pi / 2)[1] - 0.75) < 1e-3

# ---------- neglected: other effects ----------
G_min = 2 * np.pi * np.sqrt(3) / (lattice_nm * 1e-9)
lattice_ratio = (4 * k_h**2 + debye**-2) / ((G_min - 2 * k_h)**2 + debye**-2)
speed = hbar * k_h / (mass_h * m0)
born = e**2 / (4 * np.pi * eps * hbar * speed)
band_states = 2 * (mass_h * m0 * kT / (2 * np.pi * hbar**2))**1.5
phonon_rate = e / (mobility_pure * 1e-4 * mass_h * m0) * 1e-12

# ---------- output ----------
print(f"Rough Ge gamma1, gamma2, gamma3: {gamma1}, {gamma2}, {gamma3}")
print(f"Spherical gamma = (2 gamma2 + 3 gamma3)/5: {gamma:.2f}")
print(f"Heavy, light mass: {mass_h:.4f}, {mass_l:.4f} m0")
print(f"Largest error of the four laws, 200 random pairs: {largest_error:.1e}")
print(f"Traces with Qz of Jz^2, Jx^2, JzJx+JxJz: "
      f"{trace_zz:.1f}, {trace_xx:.1f}, {abs(trace_zx):.1f}")
print("Factors from diagonalization: angle (deg), G_hh, G_hl")
for degrees in (0, 30, 60, 90, 120, 180):
    h_end = four_band(turned(np.radians(degrees)), gamma1, gamma, gamma)
    print(f"  {degrees:3d}  {factor(h_start, h_end, HEAVY, HEAVY):.4f}"
          f"  {factor(h_start, h_end, HEAVY, LIGHT):.4f}")
print(f"Angular average of G_hh: {average_hh:.4f}")
print(f"Same with weight 1 - cos(theta): {average_hh_loss:.4f}")
print(f"Hole energy: {energy * 1e3:.0f} meV; temperature: {temperature:.0f} K")
print(f"Acceptor and hole density: {density_cm3:.1e} cm^-3")
print(f"Relative permittivity (rough): {eps_r:.0f}")
print(f"Debye length: {debye * 1e9:.2f} nm")
print(f"Heavy, light wave number: {k_h * 1e-9:.4f}, {k_l * 1e-9:.4f} nm^-1")
print(f"b = 4 k^2/kappa^2: {b:.1f}")
print(f"Coulomb bracket without overlap: {bracket:.3f}")
print(f"Coulomb bracket with overlap: {bracket_overlap:.3f}")
print(f"Lowering of bracket: {lowering:.3f}")
print(f"Lowering for very weak screening: {lowering_weak:.4f}")
print(f"Prefactor of bracket: {prefactor:.4f} ps^-1")
print(f"Scattering-out rate h-h, overlap set to 1: {out_plain:.3f} ps^-1")
print(f"Scattering-out rate h-h, with overlap: {out_hh:.3f} ps^-1")
print(f"Scattering-out rate h-l, with overlap: {out_hl:.4f} ps^-1")
print(f"Momentum-loss rate h-h, overlap set to 1: {loss_plain:.4f} ps^-1")
print(f"Momentum-loss rate h-h, with overlap: {loss_hh:.4f} ps^-1")
print(f"Momentum-loss rate h-l, with overlap: {loss_hl:.4f} ps^-1")
print(f"Ratio h-h momentum loss, with/without: {loss_hh / loss_plain:.3f}")
print(f"Ratio h-h scattering out, with/without: {out_hh / out_plain:.3f}")
print("Neglected effects:")
print(f"Warped heavy mass [100], [111]: {mass_100:.3f}, {mass_111:.3f} m0")
print(f"Warping change of G_hh, rms: {warp_rms:.3f}")
print(f"Warping change of G_hh, largest in 1500 pairs: {warp_max:.3f}")
print(f"Split-off energy (rough): {split_off:.2f} eV")
print(f"Six-band G_hh, G_hl at 90 deg: {six_hh:.4f}, {six_hl:.4f}")
print(f"Six-band G_hl / four-band G_hl: {light_weight:.4f}")
print(f"Six-band light wave number: {six_kl:.4f} nm^-1")
print(f"Lattice constant (rough): {lattice_nm:.3f} nm")
print(f"Coulomb V(G-2k)/V(2k), lattice-scale part: {lattice_ratio:.4f}")
print(f"Born parameter e^2/(4 pi eps hbar v): {born:.3f}")
print(f"Density / heavy-band effective states: {density / band_states:.4f}")
print(f"Rough phonon-limited mobility: {mobility_pure:.0f} cm2/Vs")
print(f"Phonon rate e/(mobility m_h): {phonon_rate:.2f} ps^-1")
print("PASS")
```

Output:

```
Rough Ge gamma1, gamma2, gamma3: 13.4, 4.2, 5.7
Spherical gamma = (2 gamma2 + 3 gamma3)/5: 5.10
Heavy, light mass: 0.3125, 0.0424 m0
Largest error of the four laws, 200 random pairs: 1.0e-15
Traces with Qz of Jz^2, Jx^2, JzJx+JxJz: 4.0, -2.0, 0.0
Factors from diagonalization: angle (deg), G_hh, G_hl
    0  1.0000  0.0000
   30  0.8125  0.1875
   60  0.4375  0.5625
   90  0.2500  0.7500
  120  0.4375  0.5625
  180  1.0000  0.0000
Angular average of G_hh: 0.5000
Same with weight 1 - cos(theta): 0.5000
Hole energy: 40 meV; temperature: 300 K
Acceptor and hole density: 1.0e+17 cm^-3
Relative permittivity (rough): 16
Debye length: 15.12 nm
Heavy, light wave number: 0.5728, 0.2109 nm^-1
b = 4 k^2/kappa^2: 300.0
Coulomb bracket without overlap: 4.710
Coulomb bracket with overlap: 3.295
Lowering of bracket: 1.415
Lowering for very weak screening: 1.5000
Prefactor of bracket: 0.1687 ps^-1
Scattering-out rate h-h, overlap set to 1: 25.224 ps^-1
Scattering-out rate h-h, with overlap: 24.276 ps^-1
Scattering-out rate h-l, with overlap: 0.0346 ps^-1
Momentum-loss rate h-h, overlap set to 1: 0.7948 ps^-1
Momentum-loss rate h-h, with overlap: 0.5560 ps^-1
Momentum-loss rate h-l, with overlap: 0.0309 ps^-1
Ratio h-h momentum loss, with/without: 0.700
Ratio h-h scattering out, with/without: 0.962
Neglected effects:
Warped heavy mass [100], [111]: 0.200, 0.500 m0
Warping change of G_hh, rms: 0.050
Warping change of G_hh, largest in 1500 pairs: 0.145
Split-off energy (rough): 0.29 eV
Six-band G_hh, G_hl at 90 deg: 0.2500, 0.7433
Six-band G_hl / four-band G_hl: 0.9911
Six-band light wave number: 0.2173 nm^-1
Lattice constant (rough): 0.566 nm
Coulomb V(G-2k)/V(2k), lattice-scale part: 0.0040
Born parameter e^2/(4 pi eps hbar v): 0.644
Density / heavy-band effective states: 0.0228
Rough phonon-limited mobility: 1900 cm2/Vs
Phonon rate e/(mobility m_h): 2.96 ps^-1
PASS
```
